# Why no oxide is a perfect line compound above absolute zero

## What goes wrong with a line compound

Treat an oxide as a line compound, with one permitted composition, and two things are lost. The oxide then holds the same oxygen against a reducing metal as under oxygen gas, so no vacancies can be predicted at the metal contact. And since one composition is compatible with a whole interval of oxygen potential, the composition does not determine the driving force for oxygen diffusion. For parameters roughly like those of HfO₂ at 1273 K, the model below gives about \(4\times10^{19}\) vacancies per cm³ at the metal contact, where the line compound gives none.

The cause is the entropy of placing a few defects on many sites. Its slope is infinite at zero concentration of each defect. The slope of the free energy against composition is nevertheless finite at stoichiometry if both vacancies and interstitials can form. The distinction decides whether the homogeneity range can include the stoichiometric point: with vacancies alone, it cannot.

## Why the first defects always pay

Let \(n\) independent defects of one kind occupy \(M\) equivalent sites. There are \(W=M!/[n!(M-n)!]\) arrangements. With \(\ln n!\approx n\ln n-n\), the linear terms cancel, and for \(x=n/M\) the entropy per site is

\[
s=\frac{k\ln W}{M}=-k\,[x\ln x+(1-x)\ln(1-x)],\qquad
\frac{ds}{dx}=k\ln\frac{1-x}{x}.
\]

The slope diverges as \(x\to0\). If a defect costs a free energy \(\varepsilon\), mixing entropy excluded, the free energy per site is \(x\varepsilon-Ts\). Setting its derivative to zero gives

\[
\varepsilon=kT\ln\frac{1-x}{x}
\quad\Rightarrow\quad
x=\frac{1}{1+e^{\varepsilon/kT}} .
\]

This is nonzero for every finite \(\varepsilon\) at \(T>0\). At 1273 K, \(kT=0.1097\) eV, and the entropy gain per added defect is 0.76 eV at \(x=10^{-3}\) and 1.01 eV at \(x=10^{-4}\). A defect costing 0.80 eV therefore settles between these two fractions.

The divergence belongs to a large crystal. In a finite one the first defect has \(M\) possible places and gains \(kT\ln M\), which is large but finite.

## From defects to composition

Write the oxide as MO\(_{2+d}\). Per formula unit there are two oxygen sites, with vacant fraction \(x_v\), and one interstitial site, with filled fraction \(x_i\), so

\[
d=x_i-2x_v .
\]

The metal sublattice is taken as perfect, and the defects as neutral and independent. The oxygen potential \(\mu\) is measured per atom from half an O₂ molecule at 1 bar and the same temperature, so \(\mu=\tfrac12kT\ln(p_{\mathrm{O_2}}/1\,\text{bar})\). The defect free energies \(e_v\) and \(e_i\) refer to exchange of one oxygen atom with that gas, and \(g_f\) is the formation free energy of perfect MO₂ from metal and gas.

At \(T=0\), with \(e_v+e_i>0\), pairs do not form. Oxygen excess costs \(e_i d\) and deficiency costs \(e_v|d|\). The free energy \(g(d)\) thus has slope \(-e_v\) to the left of \(d=0\) and \(+e_i\) to the right. A crystal of \(N\) formula units has free energy \(Ng(d)\) and \(N(2+d)\) oxygen atoms, so \(\mu=dg/dd\). At the corner, every \(\mu\) between \(-e_v\) and \(e_i\) gives the same composition. This corner is the line compound.

At \(T>0\), minimise at fixed \(d\)

\[
g=g_f+2x_ve_v+x_ie_i-2Ts(x_v)-Ts(x_i).
\]

Subtract \(\mu(x_i-2x_v-d)\), with \(\mu\) as Lagrange multiplier, and differentiate:

\[
e_v+\mu=kT\ln\frac{1-x_v}{x_v},\qquad
e_i-\mu=kT\ln\frac{1-x_i}{x_i}.
\]

The multiplier is the derivative of the minimum with respect to \(d\), hence the oxygen potential. Solving for the fractions,

\[
d=\frac{1}{1+e^{(e_i-\mu)/kT}}-\frac{2}{1+e^{(e_v+\mu)/kT}} .
\]

For dilute defects the 1 in each denominator can be dropped. The amounts per formula unit are then \(y_v=2e^{-(e_v+\mu)/kT}\) and \(y_i=e^{-(e_i-\mu)/kT}\). Their product does not contain \(\mu\). At \(d=0\) they are equal, with common value \(y_0\) at potential \(\mu_0\):

\[
y_0=\sqrt2\,e^{-(e_v+e_i)/2kT},\qquad
\mu_0=\frac{e_i-e_v}{2}+\frac{kT}{2}\ln2 .
\]

Away from \(\mu_0\), \(y_i=y_0e^{(\mu-\mu_0)/kT}\) and \(y_v=y_0e^{-(\mu-\mu_0)/kT}\). Subtracting and inverting,

\[
d=2y_0\sinh\frac{\mu-\mu_0}{kT},\qquad
\mu=\mu_0+kT\,\mathrm{arsinh}\frac{d}{2y_0},\qquad
\frac{d\mu}{dd}=\frac{kT}{\sqrt{d^2+4y_0^2}} .
\]

Entropy has rounded the corner. At stoichiometry the slope of \(g\) is \(\mu_0\) and its curvature is \(kT/2y_0\), both finite. For a deficiency much larger than \(y_0\), the law becomes \(\mu\approx-e_v-kT\ln(|d|/2)\). Followed towards \(d=0\), this logarithm would diverge, but thermally formed pairs cut it off at \(|d|\sim y_0\). If interstitials are forbidden, \(y_0\to0\) and the divergence at stoichiometry returns. Neither case leaves a corner.

## How wide the range is

Differentiating the composition formula gives

\[
\frac{dd}{d\mu}=\frac{x_i(1-x_i)+2x_v(1-x_v)}{kT}>0 .
\]

If the oxide is stable over an interval \(\mu_{\rm low}<\mu<\mu_{\rm high}\), its homogeneity width is the integral of this positive quantity, and so is nonzero. Three conditions enter: \(T>0\), finite defect energies and a nonzero stability interval. If competing phases squeeze the interval to a point, the width vanishes with it.

The lower limit here is equilibrium with pure metal, whose potential is zero on our scale. From \(g=\mu_M+(2+d)\mu\), the metal potential in the oxide is \(\mu_M=g-(2+d)\mu\). Each defect site contributes \(x\varepsilon-Ts\), with \(\varepsilon=e_v+\mu\) or \(e_i-\mu\). Inserting \(\varepsilon=kT\ln[(1-x)/x]\) cancels the terms in \(x\ln x\) and leaves \(kT\ln(1-x)=-kT\ln(1+e^{-\varepsilon/kT})\). Therefore

\[
0=g_f-2\mu-2kT\ln\!\left(1+e^{-(e_v+\mu)/kT}\right)-kT\ln\!\left(1+e^{-(e_i-\mu)/kT}\right).
\]

For dilute defects the logarithms are small, so \(\mu_{\rm low}\approx g_f/2\) and

\[
d_{\rm low}\approx-2\exp\!\left[-\frac{e_v+g_f/2}{kT}\right].
\]

The upper limit is taken as O₂ at 1 bar, \(\mu_{\rm high}=0\). A higher oxide, if one exists, may set a lower limit on the oxygen-rich side.

## Numbers for an oxide like HfO₂

Take \(e_v=5.6\) eV, \(e_i=2.8\) eV and \(g_f=-9.6\) eV at 1273 K. At the metal contact a vacancy costs \(5.6-4.8=0.80\) eV, so

\[
x_v\approx e^{-0.80/0.1097}=6.8\times10^{-4},\qquad
d_{\rm low}\approx-1.36\times10^{-3}.
\]

With 0.035 nm³ per formula unit, this is \(3.9\times10^{19}\) vacancies per cm³. At the oxygen limit, \(d_{\rm high}\approx e^{-2.8/0.1097}=8.2\times10^{-12}\). Nearly the whole width lies on the deficient side, because a vacancy at the metal limit costs 0.80 eV and an interstitial at the gas limit costs 2.8 eV. In between, the oxygen pressure runs from \(10^{-35.1}\) Torr to \(10^{2.88}\) Torr, about 38 decades.

At \(d=0\) the neutral model gives \(y_0=3.3\times10^{-17}\) and a curvature of \(1.6\times10^{15}\) eV. On any ordinary plot this rounded corner still looks sharp.

With \(e_v\) and \(g_f\) held fixed, the metal-side limit falls on cooling:

| Temperature (K) | \(d_{\rm low}\) |
|---:|---:|
| 1273 | \(-1.4\times10^{-3}\) |
| 900 | \(-6.6\times10^{-5}\) |
| 600 | \(-3.8\times10^{-7}\) |
| 300 | \(-7\times10^{-14}\) |

Fixing the combination \(e_v+g_f/2\) is reasonable as a first estimate: the gas reference enters its two terms with opposite signs and cancels, leaving oxygen exchange between solids. The table assumes equilibrium. A cold oxide whose oxygen cannot move keeps the composition of a higher temperature.

**A range without the stoichiometric point.** Stoichiometry lies inside the range when \(\mu_{\rm low}<\mu_0<\mu_{\rm high}\). Take model values \(e_v=1.0\) eV, \(e_i=2.8\) eV and \(g_f=-1.2\) eV at the same temperature. Then \(\mu_0\approx0.9+0.04=0.94\) eV, above the gas limit of zero. The range runs from \(d=-0.052\) to \(-2.2\times10^{-4}\): even O₂ at 1 bar cannot fill all the vacancies. At the deficient end, independence of the defects is a doubtful assumption.

**A small film.** A film of 20 nm × 20 nm × 5 nm holds about 57,000 formula units. Its first vacancy gains 1.28 eV from entropy, more than the 0.80 eV cost at the metal limit, and about 78 vacancies are expected. At the oxygen limit the first interstitial gains 1.20 eV against a cost of 2.8 eV, and the expected number is \(5\times10^{-7}\). Such a film will almost certainly contain no interstitial. The homogeneity range concerns the average composition of a large crystal or of many small ones.

## How far to trust these numbers

The energies are rough values for the HfO₂ regime, not a prediction for a particular film. An error of 0.2 eV in \(e_v\) changes \(d_{\rm low}\) by a factor of 6.2, and so does an error of 0.4 eV in \(g_f\), since only \(e_v+g_f/2\) enters. Tabulated thermochemistry puts \(g_f\) near −9.2 to −9.5 eV at 1273 K, which at fixed \(e_v\) would lower \(|d_{\rm low}|\) by a factor of about 2 to 6. Real films also have grain boundaries or are amorphous, with a spread of site energies; a site cheaper by 0.2 eV has its vacancy fraction raised about sixfold while still dilute, and a Gaussian spread of 0.3 eV about the same mean cost raises the average content about twentyfold.

Hafnium metal dissolves much oxygen. If a quarter of one interstitial site per metal atom is filled at random by oxygen atoms that do not interact with each other, the metal potential falls by \(kT\ln(1/0.75)\). Half of this is added to \(\mu_{\rm low}\), and \(d_{\rm low}\) is multiplied by \(\sqrt{0.75}=0.87\). Repulsion among the dissolved atoms would lower this factor further. An assumed vacancy binding of 0.2 eV with six neighbours would pair about 2.5% of the vacancies.

Charge matters most elsewhere. Take a gap of 5.6 eV, with average two-electron levels at 3.3 eV for the vacancy and 2.0 eV for the interstitial, measured from the valence band edge, and free-electron band masses. Count only neutral and doubly charged defects. At the metal-side limit about two vacancies in a million are then charged. Singly charged vacancies, left out here, could raise this to the order of one in ten thousand if their levels lie near the average, but charge would still leave \(d_{\rm low}\) practically unchanged in the neutral bulk. So few charges screen only over a hundred nanometres or more, so next to the contact and throughout a thin film the metal sets the Fermi level, and the conclusion holds there only if that level lies well above the vacancy level. (In the output below, the last digit of \(d_{\rm low}\) differs between the two models because the charged one uses the dilute approximation.) But the oxygen-side excess rises to \(3.4\times10^{-11}\), four times the neutral value, and singly charged interstitials could raise it further. Charged hafnium vacancies, excluded by the perfect metal sublattice, could match or exceed the interstitials on this side, depending on their energies. At \(d=0\), moving two electrons from vacancy to interstitial saves \(2(3.3-2.0)=2.6\) eV per pair. The vacancy content rises from \(3.3\times10^{-17}\) to \(4.7\times10^{-12}\) per formula unit, and the neutral model's curvature at stoichiometry should not be used for such an oxide. Nor can the new content simply be put into \(kT/2y_0\): charged pairs balance each other's charge, so \(d\) near zero is set by the electrons and holes, about \(n=6\times10^{-14}\) of each per formula unit, and the curvature is close to \(2kT/n\), about \(3\times10^{12}\) eV.

## What to do about it

- **Specify the oxygen potential, not just the formula.** A measured composition seldom says what the oxide is in equilibrium with: in the neutral model at 1273 K, \(|d|<10^{-4}\) still allows oxygen potentials from about −4.5 eV up to the gas limit. For dilute neutral vacancies, \(y_v\propto p_{\mathrm{O_2}}^{-1/2}\), so a hundredfold higher pressure at fixed temperature gives ten times fewer of them. With the levels assumed above, this describes the total content at 1273 K only below about \(10^{-24}\) bar. Between \(10^{-20}\) and 1 bar most vacancies are charged, and a hundredfold higher pressure lowers their content by a factor of only 1 to about 2.
- **Choose the contact by its oxygen potential.** If a different metal sets \(\mu\) at the interface without reacting to form another phase with the oxide, use \(y_v=2e^{-(e_v+\mu)/kT}\) for the neutral vacancies. At 1273 K, raising \(\mu\) by 0.25 eV lowers their content tenfold. This is the total content only while few vacancies are charged: with the levels assumed above and no singly charged vacancies, up to about \(\mu=-3\) eV in the bulk oxide. Singly charged vacancies could lower this limit by a few tenths of an eV. A contact metal whose Fermi level lies below the vacancy level (2.3 eV below the conduction band for the level assumed above, but only 1.6 eV for a level at 4.0 eV) charges most vacancies next to it, and their number can then exceed the neutral value by orders of magnitude.
- **Keep the line compound for coarse mass balances.** It serves where a composition error of order \(|d_{\rm low}|\) is harmless. For vacancy density, oxygen transport or leakage through defects, use a model with a homogeneity range.

The numerical output below lists the values to more digits.

## Values computed for the example and the checks

```
Temperature: 1273 K; kT = 0.1097 eV
Vacancy free energy e_v: 5.6 eV
Interstitial free energy e_i: 2.8 eV
Oxide formation free energy g_f: -9.6 eV per formula unit
Entropy gain kT ln((1-x)/x) at x=1e-02: 0.504 eV
Entropy gain kT ln((1-x)/x) at x=1e-03: 0.758 eV
Entropy gain kT ln((1-x)/x) at x=1e-04: 1.010 eV
Entropy gain kT ln((1-x)/x) at x=1e-06: 1.516 eV
Oxygen potential at metal limit: -4.8001 eV
Vacancy cost at metal limit: 0.7999 eV
Vacancy site fraction at metal limit: 6.805e-04
d at metal limit: -1.361e-03 per formula unit
d at metal limit, dilute formula: -1.361e-03
d at O2 limit (1 bar): 8.220e-12 per formula unit
Homogeneity width: 1.361e-03 per formula unit
Vacancy density at metal limit: 3.89e+19 cm^-3
log10(pO2/Torr) at metal limit: -35.1
log10(pO2/Torr) at d=0, neutral model: -7.9
log10(pO2/Torr) at O2 limit: 2.88
Oxygen potential at d=0: -1.362 eV
Pair content y_0 at d=0, neutral: 3.33e-17 per formula unit
Curvature of g at d=0, neutral: 1.65e+15 eV
d at metal limit, 300 K, fixed energies: -7.27e-14
d at metal limit, 600 K, fixed energies: -3.81e-07
d at metal limit, 900 K, fixed energies: -6.63e-05
d at metal limit, 1273 K, fixed energies: -1.36e-03
Arrhenius energy from tangents: 0.8000 eV
Volume per formula unit: 0.035 nm^3
Formula units in 20x20x5 nm film: 57143
Vacancies in film at metal limit: 77.8
Interstitials in film at O2 limit: 4.7e-07
First-vacancy entropy gain in film: 1.28 eV
First-interstitial entropy gain: 1.20 eV
Cube edge holding one interstitial: 1621 nm
Off-stoichiometric case e_v, e_i, g_f: 1.0, 2.8, -1.2 eV
Its range of d: -5.217e-02 to -2.198e-04
Rough gap, vacancy, interstitial levels: 5.6, 3.3, 2.0 eV
Charged model, d at metal limit: -1.362e-03
Charged model, d at O2 limit: 3.400e-11
Charged model, vacancies at d=0: 4.67e-12 per formula unit
Paired vacancies (6 neighbours, 0.2 eV binding): 2.5 %
Metal with O on 0.25 of sites: d_low times 0.866
Error of 0.2 eV in e_v: d_low changes by factor 6.2
```
